# Even-odd preconditioning of the Wilson matrix and its conjugate-gradient gain

## Symmetry fixes the form

A nearest-neighbour hop on a hypercubic lattice changes the parity of a site, the parity of the sum of its integer coordinates. Let $H$ be a dimensionless matrix containing only such hops, and let $\Gamma$ be $+1$ on even and $-1$ on odd sites. Then $\Gamma H\Gamma=-H$, and since $\Gamma^2=1$,

$$\det(1-\kappa H)=\det[\Gamma(1-\kappa H)\Gamma]=\det(1+\kappa H).$$

The determinant is therefore a function of $\kappa^2$. Two hops return to the original parity, so a reduced matrix on one parity class should contain $\kappa^2H^2$. To make this precise, put $M=1-\kappa H$ and multiply:

$$M\,\Gamma M\Gamma=(1-\kappa H)(1+\kappa H)=1-\kappa^2H^2 .$$

With $H_{eo}$ taking odd-site vectors to even sites and $H_{oe}$ the reverse, the right side is block diagonal, with blocks $1-\kappa^2H_{eo}H_{oe}$ and

$$S=1-\kappa^2H_{oe}H_{eo}.$$

The two blocks have equal determinants, because $H_{eo}H_{oe}$ and $H_{oe}H_{eo}$ have the same nonzero eigenvalues. Hence $(\det M)^2=(\det S)^2$. Both determinants are polynomials in $\kappa$ equal to 1 at $\kappa=0$. From $(\det M-\det S)(\det M+\det S)=0$, one factor must vanish identically; the second equals 2 at $\kappa=0$, so it is the first:

$$\det M=\det S .$$

The argument needs a consistent two-colouring. With periodic boundaries every extent must be even.

## The Wilson matrix and its units

In atomic units the Euclidean Dirac operator is $\gamma_\mu D_\mu+mc$, with Hermitian $\gamma_\mu$ and $\{\gamma_\mu,\gamma_\nu\}=2\delta_{\mu\nu}$. Let $(T_\mu\psi)(x)=U_\mu(x)\psi(x+\mu)$ with unitary links $U_\mu$. The central difference is $(T_\mu-T_\mu^\dagger)/2a$, and the Wilson term with unit coefficient adds $(2-T_\mu-T_\mu^\dagger)/2a$ per direction. Multiplication by the spacing $a$ gives

$$aD_W=amc+d-\tfrac12H,\qquad H=\sum_{\mu=1}^d\left[(1-\gamma_\mu)T_\mu+(1+\gamma_\mu)T_\mu^\dagger\right].$$

Defining $1/(2\kappa)=amc+d$ turns this into $aD_W=M/(2\kappa)$.

## Elimination and the determinant factor

The same result follows constructively by eliminating the even sites. In even-odd order,

$$M=\begin{pmatrix}1&-\kappa H_{eo}\\-\kappa H_{oe}&1\end{pmatrix}
=\begin{pmatrix}1&0\\-\kappa H_{oe}&1\end{pmatrix}
\begin{pmatrix}1&0\\0&S\end{pmatrix}
\begin{pmatrix}1&-\kappa H_{eo}\\0&1\end{pmatrix}.$$

The lower right block of the product is $\kappa^2H_{oe}H_{eo}+S=1$, as required. The triangular factors have determinant 1, so $\det M=\det S$ again.

If the unit diagonal is replaced by an invertible site-diagonal matrix $A$, as happens with a clover term, the same elimination gives

$$\det(A-\kappa H)=\det A_{ee}\,\det S_A,\qquad S_A=A_{oo}-\kappa^2H_{oe}A_{ee}^{-1}H_{eo}.$$

The Schur determinant alone then lacks the factor $\det A_{ee}$, which in general is not 1. Even a change of normalization matters. For $aD_W$ the diagonal is $1/(2\kappa)$, and its Schur complement is

$$\frac1{2\kappa}-\frac14H_{oe}(2\kappa)H_{eo}=\frac{S}{2\kappa}.$$

If $M$ has dimension $N$, this has determinant $(2\kappa)^{-N/2}\det S$, whereas $\det(aD_W)=(2\kappa)^{-N}\det M$. The missing factor $(2\kappa)^{-N/2}$ is the determinant of the even diagonal block. It depends on the mass and must be kept when determinants at different masses are compared.

On an $8\times8$ lattice with $\kappa=0.23$, dense algebra gives $\ln|\det M|=\ln|\det S|=2.1083753594$. For a test diagonal $A$, the Schur and even-block logarithms add as $30.3151+29.2800=59.5951$, the full value. On a $5\times5$ periodic lattice, where some hops join sites of equal parity, using the formula for $S$ regardless leaves a difference of $0.321$ between the logarithms.

## Solving the reduced system

The two block rows of $Mx=b$ are

$$x_e-\kappa H_{eo}x_o=b_e,\qquad x_o-\kappa H_{oe}x_e=b_o .$$

Inserting $x_e=b_e+\kappa H_{eo}x_o$ from the first row into the second gives

$$Sx_o=b_o+\kappa H_{oe}b_e .$$

Suppose an iterative solver returns an approximate $x_o$ with residual $r_S=b_o+\kappa H_{oe}b_e-Sx_o$, and $x_e$ is then reconstructed from the first row. The even residual of the full system is zero. The odd one is

$$b_o+\kappa H_{oe}x_e-x_o
=b_o+\kappa H_{oe}b_e+\kappa^2H_{oe}H_{eo}x_o-x_o=r_S .$$

In exact arithmetic the full and reduced residual norms therefore agree. Both methods can be stopped at $\|r\|=\delta\|b\|$, with the same full right-hand side $b$, and their iteration counts compared fairly.

The residual is not the solution error. Let $\sigma_{\min}$ and $\sigma_{\max}$ be the extreme singular values of $M$ and $K_M=\sigma_{\max}/\sigma_{\min}$ its condition number. If $\delta x$ is the error of the returned full solution, then $\|\delta x\|\le\|r\|/\sigma_{\min}$. The exact solution satisfies $\|b\|\le\sigma_{\max}\|x\|$. Division gives

$$\frac{\|\delta x\|}{\|x\|}\le K_M\frac{\|r\|}{\|b\|}.$$

This guarantee is the same for both methods. Preconditioning may change how many iterations are needed to reach the chosen residual, but it does not change the sensitivity of the original problem.

## Critical hopping

Let $Hv=\lambda v$ with $\lambda\ne0$. In blocks, $H_{eo}v_o=\lambda v_e$ and $H_{oe}v_e=\lambda v_o$, hence $H_{oe}H_{eo}v_o=\lambda^2v_o$. Here $v_o\neq0$, since otherwise the first relation would force $v_e=0$ too. Thus

$$Sv_o=(1-\kappa\lambda)(1+\kappa\lambda)v_o .$$

For even $d$ there is a Hermitian $\gamma_5$ with $\gamma_5^2=1$ that anticommutes with all $\gamma_\mu$. Conjugation by it exchanges $1-\gamma_\mu$ and $1+\gamma_\mu$, so $\gamma_5H\gamma_5=H^\dagger$ and $\det M$ is real for real $\kappa$. If $H$ has a nonzero real eigenvalue, the pairing $\lambda\leftrightarrow-\lambda$ supplies a positive one. Let $\lambda_0$ be the largest and define

$$\kappa_c=1/\lambda_0,\qquad \epsilon=1-\kappa/\kappa_c .$$

As $\kappa$ rises from zero, $\det M$ starts at 1 and first vanishes at $\kappa_c$. A background with no nonzero real eigenvalue has no critical hopping in this sense.

There is also a lower limit on $\kappa_c$. With $P_\pm=(1\pm\gamma_\mu)/2$, each direction contributes $2W_\mu$, where $W_\mu=P_-T_\mu+P_+T_\mu^\dagger$. Since $P_+P_-=0$,

$$W_\mu W_\mu^\dagger=P_-T_\mu T_\mu^\dagger+P_+T_\mu^\dagger T_\mu=1 .$$

So $\|H\|\le2d$ and $\kappa_c\ge1/(2d)$, with equality for the free periodic lattice.

On the critical mode, $M$ has eigenvalue $\epsilon$ and $S$ has eigenvalue $\epsilon(2-\epsilon)$, nearly twice as large. At $\epsilon=0$ both vanish: preconditioning does not remove the singularity.

Eigenvalues alone do not control a non-normal matrix, so the singular values need a separate argument. Setting $b_e=0$ in the reduced equation shows that $S^{-1}=(M^{-1})_{oo}$. A block cannot have a larger norm than the whole matrix, hence $\sigma_{\min}(S)\ge\sigma_{\min}(M)$.

Near a simple real eigenvalue more can be said. Let $\|v\|=1$. The left eigenvector is $(\gamma_5v)^\dagger$, because $H^\dagger\gamma_5v=\gamma_5Hv=\lambda_0\gamma_5v$. With $\chi=v^\dagger\gamma_5v$, which is nonzero for a simple eigenvalue,

$$M^{-1}=\frac{v(\gamma_5v)^\dagger}{\epsilon\chi}+O(1)$$

as $\epsilon\to0$ on a fixed lattice. Its norm is $1/(\epsilon|\chi|)+O(1)$. The odd block of the leading term has norm $\|v_o\|^2/(\epsilon|\chi|)$, because $\gamma_5$ acts within a site and preserves length. Therefore

$$\frac{\sigma_{\min}(S)}{\sigma_{\min}(M)}\longrightarrow\frac1{\|v_o\|^2}.$$

If the mode is shared equally between parities, this is 2. In the $8\times8$ background the odd weight is $0.49969$, which predicts $2.0012$; the measured ratio at $\epsilon=10^{-5}$ is $2.00125$. The sign of $\det M$ there changes from positive to negative across $\kappa_c=0.26273$.

The upper end of the spectrum matters as well. Since $S$ is a block of $M\Gamma M\Gamma$, one has $\sigma_{\max}(S)\le\sigma_{\max}(M)^2$. Together with the lower-end inequality this gives only $K_S\le\sigma_{\max}(M)K_M$. These general inequalities do not guarantee a gain for every gauge field.

## Free field: both ends of the spectrum

For $U_\mu=1$, a plane wave of dimensionless momentum $p$ gives

$$H(p)=2\sum_\mu\cos p_\mu-2i\sum_\mu\gamma_\mu\sin p_\mu .$$

This matrix is normal, so singular values are moduli of eigenvalues. Put $t=2d\kappa=1-\epsilon$, $C=\sum_\mu\cos p_\mu$ and $Q=\sum_\mu\cos^2p_\mu$. Then $\kappa\lambda=tz$ with

$$\operatorname{Re}z=\frac Cd,\qquad |z|^2=\frac{C^2+d-Q}{d^2}\le1 .$$

The singular values $|1-tz|$ of $M$ lie between $1-t$ and $1+t$. These ends are reached at $p=0$ and at $p_\mu=\pi$ for all $\mu$, so

$$K_M=\frac{1+t}{1-t}=\frac{2-\epsilon}{\epsilon}.$$

For $S$ the singular values are $|1-t^2z^2|$. The smallest is $1-t^2=\epsilon(2-\epsilon)$, at $p=0$. For the largest, multiply $|1-tz|^2$ by $|1+tz|^2$:

$$|1-t^2z^2|^2=(1+t^2|z|^2)^2-4t^2(\operatorname{Re}z)^2 .$$

The Cauchy-Schwarz inequality gives $Q\ge C^2/d$. With $u=C^2/d^2$, which lies between 0 and 1, this means $|z|^2\le1/d+(1-1/d)u$, and the squared singular value is at most

$$f(u)=\left[1+\frac{t^2}d+t^2\left(1-\frac1d\right)u\right]^2-4t^2u .$$

The bracket does not exceed 2, so

$$f'(u)\le4t^2\left(1-\frac1d\right)-4t^2=-\frac{4t^2}{d}<0 .$$

The maximum is at $u=0$, where the singular value is $1+t^2/d$. It is reached when every $p_\mu=\pm\pi/2$, which periodic boundaries allow if all extents are multiples of four. Hence

$$K_S=\frac{1+(1-\epsilon)^2/d}{\epsilon(2-\epsilon)},\qquad
\frac{K_M}{K_S}=\frac{(2-\epsilon)^2}{1+(1-\epsilon)^2/d}\longrightarrow\frac4{1+1/d}.$$

The limit has two sources: a factor 2 from the lower edge and a factor $2/(1+1/d)$ from the upper edge. It is $8/3$ in two dimensions and $16/5$ in four. At $\epsilon=0.1$, dense singular values give $2.569$ and $3.002$, in agreement with the formula at finite $\epsilon$.

## Error bounds for conjugate gradient

$M$ and $S$ are not Hermitian in general. Here conjugate gradient is applied to the normal equations $A^\dagger Ax=A^\dagger b$, where $A$ is either matrix and $b$ its own right-hand side. The method minimizes the error in the norm defined by $A^\dagger A$, which is the residual norm:

$$(x_n-x)^\dagger A^\dagger A(x_n-x)=\|A(x_n-x)\|^2=\|r_n\|^2 .$$

Starting from $x_0=0$, the iterate is a polynomial in $A^\dagger A$ acting on $A^\dagger b$. The residual is therefore $r_n=q_n(AA^\dagger)r_0$, where $q_n$ has degree at most $n$ and $q_n(0)=1$. The minimum over such polynomials is no larger than the result of any particular choice.

Choose the Chebyshev polynomial scaled to $[\sigma_{\min}^2,\sigma_{\max}^2]$. Its magnitude on the interval is at most $1/T_n(\cosh\theta)$, with

$$\cosh\theta=\frac{K^2+1}{K^2-1},\qquad e^\theta=\frac{K+1}{K-1}.$$

Since $T_n(\cosh\theta)=\cosh n\theta\ge e^{n\theta}/2$,

$$\frac{\|r_n\|}{\|r_0\|}\le2\left(\frac{K-1}{K+1}\right)^n .$$

For large $K$ the logarithm of $(K+1)/(K-1)$ is close to $2/K$, so a reduction by $\delta$ needs at most about $(K/2)\ln(2/\delta)$ iterations. This suggests a gain near $K_M/K_S$. It does not prove one, because a ratio of upper bounds is not a bound on the ratio.

Very near $\kappa_c$ on a finite lattice, one singular value $\sigma_1$ may lie far below the next, $\sigma_2$. Use one polynomial root to remove it:

$$q_n(y)=\left(1-\frac{y}{\sigma_1^2}\right)q_{n-1}(y),$$

with $q_{n-1}$ the Chebyshev choice on $[\sigma_2^2,\sigma_{\max}^2]$. The first factor is smaller than $K^2$ in magnitude there. With $K_2=\sigma_{\max}/\sigma_2$,

$$\frac{\|r_n\|}{\|r_0\|}\le2K^2\left(\frac{K_2-1}{K_2+1}\right)^{n-1}.$$

At fixed $K_2$ the required count now grows at most logarithmically with $K$, rather than as $1/\epsilon$. Both bounds assume exact arithmetic.

## A two-dimensional measurement

The example is a $48\times48$ lattice with U(1) links carrying one flux quantum and Gaussian link noise of width $0.25$ rad. The spacing is $a=0.001$ angstrom. These are chosen model parameters, and the single background is not an ensemble average. Shift-invert diagonalization gives $\kappa_c=0.25661$, above the free value $0.25$.

On the critical mode, $M/(2\kappa)$ has the eigenvalue

$$\frac{1-\kappa\lambda_0}{2\kappa}=\frac1{2\kappa}-\frac1{2\kappa_c}
=\frac{\epsilon}{2\kappa_c(1-\epsilon)} .$$

This defines a subtracted mass parameter through $amc$; multiplication by $c/a$ gives the corresponding $mc^2$, labelled rest energy in the numerical output. At $\epsilon=0.01$,

$$\frac{0.01}{2(0.25661)(0.99)}=0.01968,\qquad
0.01968\times1.9733\times10^6\ \text{eV}=3.88\times10^4\ \text{eV},$$

or about $1.43\times10^3$ hartree. It measures the distance from criticality in this background, not the mass of an observed particle. Nor is it exactly a pole energy: for a free particle at rest the lattice propagator decays by a factor $1+amc$ per step, which corresponds to the energy $(c/a)\ln(1+amc)$, about 1% lower at this value of $amc$.

The stopping criterion is $\delta=10^{-8}$, and counts are averaged over three random sources.

| $\epsilon$ | $K_M$ | $K_S$ | iterations, $M$ | iterations, $S$ | gain |
|---|---|---|---|---|---|
| 0.2 | 9.19 | 3.84 | 82 | 34 | 2.4 |
| 0.05 | 40.1 | 15.9 | 294 | 117 | 2.5 |
| 0.01 | 205 | 80.6 | 468 | 184 | 2.5 |
| 0.001 | 2063 | 809 | 541 | 212 | 2.6 |

At $\epsilon=0.01$ the two spectral edges contribute

$$\frac{K_M}{K_S}=\frac{0.019446}{0.009765}\times\frac{2.0043}{1.5682}
=1.991\times1.278=2.545 .$$

The measured gain is $467.7/184.0=2.54$. The free formula would give $2.66$ at this $\epsilon$. The difference comes mainly from the upper edge of $S$, which is $1.568$ here and $1+0.99^2/2=1.490$ in the free case.

From $\epsilon=0.01$ to $0.001$, $K_M$ grows by a factor of 10, but the iteration count for $M$ grows by only $1.16$. The second singular value explains why growth as $1/\epsilon$ is ruled out. At $\epsilon=0.001$ it is $0.0328$, while the smallest is $0.000976$. Thus $K_2=2.0135/0.03281=61.4$, and the isolated-mode bound is 1056 iterations. The plain bound would be about $(2063/2)\ln(2\times10^8)\approx2.0\times10^4$. The observed count, 541, lies below both.

The gain survives in this regime. In this background the second singular value is also observed to double, from $0.0328$ for $M$ to $0.0656$ for $S$, and the ratio of the two $K_2$ values is $2.55$, close to the measured gain $2.557$. This agreement does not show that $K_2$ alone sets the rate of convergence. It enters only upper bounds, whose ratio here is $1056/391=2.70$, and conjugate gradient can converge faster than these bounds because it also adapts to how the singular values are distributed between the edges.

The saving in iterations is also a saving in hopping work. One application of $M$ uses $36\,864$ nonzero hopping elements, and $H_{oe}$ and $H_{eo}$ together use the same number. Each solver needs two matrix applications per iteration. Forming the reduced right-hand side and reconstructing $x_e$ cost one more full hopping application in total. At $\epsilon=0.01$ the work ratio is therefore

$$\frac{2\times467.7}{2\times184.0+1}=2.53 .$$

This counts hopping operations, not elapsed time, which also depends on memory traffic and vector operations.

The accuracy guarantee does weaken towards criticality. At $\epsilon=0.001$ the relative solution error is bounded by about $2063\times10^{-8}=2.1\times10^{-5}$ for either method, although the relative residual is $10^{-8}$. A prescribed solution accuracy therefore requires a residual tolerance chosen with $K_M$ in mind. The remaining values of $\epsilon$ and all iteration bounds are in the numerical output.

## Numbers as computed

```
Quantities without a unit are pure numbers.
8x8 test: kappa = 0.23, link noise = 0.25 rad
  ln|det M| = 2.1083753594
  ln|det S| = 2.1083753594
  kappa_c = 0.262731, det sign below/above = +1/-1
  odd-site weight of critical mode = 0.49969
  sigma_min(S)/sigma_min(M) near kappa_c = 2.00125
  site-diagonal block A: ln|det full| = 59.595139
    ln|det Schur| = 30.315118, ln|det A_ee| = 29.280020
5x5 lattice: ln|det M| - ln|det S| = 0.32074
Free d=2, eps=0.1: K_M=19.000, K_S=7.395
  K_M/K_S = 2.5694, limit eps->0 = 2.6667
Free d=4, eps=0.1: K_M=19.000, K_S=6.329
  K_M/K_S = 3.0021, limit eps->0 = 3.2000
Large lattice: 48x48 sites, dimension of M = 4608
  flux quanta = 1.000, mean cos(plaquette) = 0.8813
  kappa_c = 0.2566135 (free value 0.2500)
  spacing a = 0.001 angstrom
  hbar c/a = 1973269.8 eV
  nonzeros used per application: M 36864, S 36864
  relative residual at stop = 1e-08, sources = 3
eps=0.2: kappa=0.205291, rest energy=961207.0 eV
  M: sigma max/min/2nd = 1.8111/0.197045/0.19864, K=9.19
  S: sigma max/min/2nd = 1.3659/0.355882/0.35882, K=3.84
  iterations M=82.0 (bound 88), S=34.0 (bound 36)
  gain=2.412, K_M/K_S=2.395
eps=0.1: kappa=0.230952, rest energy=427203.1 eV
  M: sigma max/min/2nd = 1.9128/0.098131/0.10235, K=19.49
  S: sigma max/min/2nd = 1.4663/0.186901/0.19499, K=7.85
  iterations M=165.3 (bound 187), S=67.0 (bound 74)
  gain=2.468, K_M/K_S=2.485
eps=0.05: kappa=0.243783, rest energy=202359.4 eV
  M: sigma max/min/2nd = 1.9636/0.048942/0.05802, K=40.12
  S: sigma max/min/2nd = 1.5216/0.095591/0.11336, K=15.92
  iterations M=294.3 (bound 384), S=117.3 (bound 151)
  gain=2.509, K_M/K_S=2.521
eps=0.02: kappa=0.251481, rest energy=78465.9 eV
  M: sigma max/min/2nd = 1.9941/0.019542/0.03775, K=102.04
  S: sigma max/min/2nd = 1.5563/0.038731/0.07484, K=40.18
  iterations M=425.0 (bound 751), S=167.3 (bound 275)
  gain=2.540, K_M/K_S=2.539
eps=0.01: kappa=0.254047, rest energy=38836.6 eV
  M: sigma max/min/2nd = 2.0043/0.009765/0.03403, K=205.25
  S: sigma max/min/2nd = 1.5682/0.019446/0.06777, K=80.64
  iterations M=467.7 (bound 878), S=184.0 (bound 322)
  gain=2.542, K_M/K_S=2.545
eps=0.001: kappa=0.256357, rest energy=3848.7 eV
  M: sigma max/min/2nd = 2.0135/0.000976/0.03281, K=2063.16
  S: sigma max/min/2nd = 1.5790/0.001952/0.06563, K=808.99
  iterations M=541.3 (bound 1056), S=211.7 (bound 391)
  gain=2.557, K_M/K_S=2.550
From eps=0.01 to 0.001: K_M grows x10.05, iterations x1.158
Rest energy at eps=0.01 = 1427.22 hartree
```
